Mean-field tricritical point of a three-state uniaxial ferroelectric

**1. What dimensions and symmetry fix**

Each ion in a lattice sits at the centre of its cage (S = 0) or off centre along one axis (S = +1 or −1). The energy is

H = −J Σ_<ij> S_i S_j + D Σ_i S_i², J > 0.

Each neighbouring pair is counted once and each ion has z neighbours. D is the energy of an off-centre state above the central one. There is no applied field, and each of the three states is non-degenerate.

In mean-field theory the sum over an ion's neighbours is replaced by its average, zm with m = <S>, so z and J enter only as the product zJ. The energies available are then kT, zJ and D. A special point of the phase diagram must have the form

kT_t = c₁ zJ, D_t = c₂ zJ,

with pure numbers c₁ and c₂. Reversing all S leaves H unchanged, so the free energy is even in the mean polar order m = <S>. At a tricritical point the coefficients of m² and m⁴ both vanish. These two conditions determine the two numbers:

c₁ = 1/3, c₂ = ln(4)/3.

The local conditions do not exclude a distant, deeper minimum. The derivation below therefore treats all m, and shows that transitions are continuous for kT ≥ zJ/3 and first order for kT < zJ/3.

**2. The mean-field free energy**

Take as trial system independent ions in a field h, with H₀ = Σ(D S_i² − h S_i). One ion has statistical weights 1, exp[(h−D)/kT] and exp[(−h−D)/kT], so its free energy is

A(h) = −kT ln[1 + 2 exp(−D/kT) cosh(h/kT)],

and its mean state is μ(h) = −dA/dh. The Gibbs-Bogoliubov inequality says that the true free energy is at most F₀ + <H − H₀>₀. There are z/2 pairs per ion, and the trial ions are independent, so <S_i S_j>₀ = μ². The D terms cancel, and the bound per ion is

φ(h) = A(h) − zJμ²/2 + hμ.

Differentiate, using A′ = −μ:

φ′ = −μ − zJμμ′ + μ + hμ′ = (h − zJμ) μ′.

Since μ′ is the variance of S divided by kT, it is positive. The best field therefore obeys h = zJμ. A minimum exists at finite h, because |μ| < 1 makes φ increase once h exceeds zJ.

It is convenient to replace φ by a function of m, with h = zJm:

f(m) = zJm²/2 − kT ln[1 + 2 exp(−D/kT) cosh(zJm/kT)].

The two are related by

f − φ = h²/(2zJ) − hμ + zJμ²/2 = (h − zJμ)²/(2zJ) ≥ 0.

The difference vanishes where φ is stationary, so f and φ have the same lowest value. We may work with f.

**3. Solving for D instead of m**

Define t = kT/zJ, d = D/zJ, x = m/t and a = 2 exp(−d/t). Then

f′(m) = zJ [m − a sinh x/(1 + a cosh x)].

Setting this to zero gives a transcendental equation for m, but it is simple to solve for a. For m > 0, f′ is positive when

m(1 + a cosh x) > a sinh x.

Divide by am and use m = tx:

1/a > sinh x/(tx) − cosh x.

Call the left side W and the right side R:

W = exp(d/t)/2, R(x) = sinh x/(tx) − cosh x.

Thus f rises where W > R(x), falls where W < R(x), and is stationary where W = R(x). At fixed temperature R is a fixed curve, and changing D moves a horizontal line of height W across it.

The power series of sinh and cosh give

R(x) = Σ_{n≥0} r_n x^(2n)/(2n)!, r_n = 1/[(2n+1)t] − 1.

In particular R(0) = 1/t − 1.

**4. High temperature: a continuous transition**

Let t ≥ 1/3. Then r₁ = 1/(3t) − 1 ≤ 0, and r_n < 0 for every n ≥ 2. Hence R falls strictly from R(0) to −∞.

If W ≥ R(0), f rises for all m > 0 and the equilibrium state is nonpolar. If W < R(0), the line meets the curve once. On the positive side f first falls and then rises, so equilibrium lies at this crossing or at its mirror image. As W approaches R(0) from below, the crossing moves to x = 0 and m vanishes without a jump. The transition line is

exp(d/t)/2 = 1/t − 1, or d = t ln[2(1−t)/t].

**5. Low temperature: a jump**

Let t < 1/3. Now r₁ > 0, so R first rises. The r_n decrease with n and eventually become negative. Let N be the last n with r_n ≥ 0. In R′(x) divided by x^(2N−1), the terms with n < N have positive coefficients and negative powers of x, the term n = N is constant, and the later terms have negative coefficients and positive powers. The quotient therefore falls strictly, from positive values to −∞. So R′ has one zero for x > 0, and R has a single maximum R_max.

For R(0) < W < R_max the line cuts the curve twice. Going outward from m = 0, f rises, falls and rises again. There are minima at zero and at a finite m₂, with a barrier between them.

At W = R(0), f falls from m = 0 all the way to m₂, so the polar state is lower. At W = R_max, f nowhere falls, so the nonpolar state is lower. Between these ends the difference f(m₂) − f(0) grows steadily with D. The reason is that m₂ is stationary, so only the explicit dependence on D counts:

d[f(m₂) − f(0)]/dD = q(m₂) − q(0) > 0, q = <S²> = a cosh x/(1 + a cosh x).

The two minima are therefore level at one value of D, and there m jumps between 0 and m₂. This is a first-order transition.

A direct count of positive solutions agrees with this division. Over 801 values of d from 0.3 to 0.5, at most one was found at t = 0.34, 0.40 and 0.50, while up to two were found at t = 0.25, 0.30 and 0.32.

**6. Where the two lines meet**

As t rises to 1/3, the initial rise of R disappears, the window between R(0) and R_max closes, and the jump shrinks to zero. At t = 1/3,

R(0) = 3 − 1 = 2.

The transition condition W = R(0) becomes exp(D/kT)/2 = 2, so exp(D/kT) = 4 and

kT_t = zJ/3, D_t = kT_t ln 4 = zJ ln(4)/3.

The weights of the states −1, 0, 1 are then 1/4, 1, 1/4. Two thirds of the ions are central and one third are off centre.

If each polar state had g internal states of equal energy, a would become 2g exp(−D/kT). The condition a = 1/2 would leave T_t unchanged and give D_t = kT_t ln(4g). The 4 thus depends on counting one state per polarity.

**7. The Landau expansion**

Let p = a/(1+a), the off-centre fraction at m = 0. Then

ln(1 + a cosh x) = ln(1+a) + ln[1 + p(cosh x − 1)].

Put u = cosh x − 1 = x²/2 + x⁴/24 + x⁶/720 + … into ln(1 + pu) = pu − p²u²/2 + p³u³/3 − …. The coefficients are

x²: p/2
x⁴: p/24 − p²/8 = p(1−3p)/24
x⁶: p/720 − p²/48 + p³/24.

The first term of f gives zJm²/(2kT) = tx²/2. Therefore

f/kT = constant + (t − p)x²/2 − p(1−3p)x⁴/24 + ….

The quadratic term vanishes at t = p, which is the line of section 4. The quartic term vanishes at p = 1/3. There the x⁶ coefficient of the logarithm is (3 − 15 + 10)/6480 = −1/3240, so f/kT contains +x⁶/3240 and the point is stable.

The sign of the quartic term has a simple origin. A field both selects between + and − and recruits central ions. If more than a third of the ions are already off centre (p > 1/3), the selection dominates and the response saturates. If fewer are (p < 1/3), the recruitment dominates and the response at first grows faster than linearly. That feedback produces the jump.

**8. Limits and the growth of order**

For D → −∞ the central state is empty, p → 1, and the transition is at kT = zJ, as for two-state ions. For D = 0, p = 2/3 and kT = 2zJ/3. At T = 0 the fully polar state has energy D − zJ/2 per ion and the central state has energy 0, so the first-order line ends at D = zJ/2.

Now cool at fixed D = D_t, with t = (1−ε)/3. To first order in ε,

R(0) = 3/(1−ε) − 1 ≈ 2 + 3ε
W = ½ exp[ln 4/(1−ε)] ≈ 2 + 2ε ln 4.

The x² coefficient of R is ½[1/(3t) − 1] ≈ ε/2, and the x⁴ coefficient is (3/5 − 1)/24 = −1/60. Setting W = R gives

x⁴/60 ≈ (3 − 2 ln 4)ε + εx²/2.

For small ε the last term is negligible. Since m = x/3 to this order,

m⁴ ≈ (60/81)(3 − 2 ln 4)ε = (20/27)(3 − 2 ln 4)ε,
m ≈ 0.641 ε^(1/4).

The number 3 − 2 ln 4 = 0.227 is a small difference of larger ones, so corrections appear early. Include the next term of R, (3/7 − 1)x⁶/720 = −x⁶/1260:

x⁴(1 + x²/21) ≈ 13.6ε(1 + 2.2x²).

To first order in x², m exceeds the leading law by the fraction (2.20 − 0.05)x²/4 = 0.54x². With x² ≈ 3.69√ε this is about 2.0√ε. The fourth-root law is thus accurate to 1 % only for ε below about 2.5×10⁻⁵.

**9. Worked example**

Take round parameters: z = 6 and J = 15 meV, so zJ = 90 meV. Each ion occupies 0.11 nm³ and carries an effective charge 4e through an offset of 0.025 nm. With all ions polarized alike,

P_sat = 4 × 1.602×10⁻¹⁹ C × 0.025×10⁻⁹ m / (0.11×10⁻²⁷ m³)
= 0.146 C/m² = 14.6 uC/cm².

The tricritical point is

kT_t = 90/3 = 30 meV, or T_t = 348 K
D_t = 30 ln 4 = 41.6 meV.

One kelvin below T_t at this D, ε = 1/348 = 0.0029. The leading law gives m = 0.148, while the full mean-field equation gives 0.164, or P = 2.4 uC/cm². The excess over the leading law is 10 %; the estimate 2.0√ε gives 11 %.

**Continuous side, D = 38 meV.** The solution of the line equation is t = 0.4261:

90 × 0.4261 × ln(2 × 0.5739/0.4261) = 38.0 meV.

This is T_c = 445 K. Just below it, write t = t_c(1−ε), where ε is now relative to T_c. Expanding 1/t and exp(d/t) gives

R(0) − W ≈ [1/t_c − (d/t_c)(1/t_c − 1)]ε = 1.01ε.

R falls as ½[1 − 1/(3t_c)]x² = 0.109x², so x² = 9.3ε. Half a kelvin below T_c, ε = 0.00112, x = 0.102 and m = t_c x = 0.044, in agreement with direct minimization. Here order grows as the square root of ε.

**First-order side, D = 43 meV.** The two minima are level at T₁ = 254 K, where t = 0.2428 and m jumps by 0.757. To check, a = 2 exp(−0.4778/0.2428) = 0.280 and x = 0.7566/0.2428 = 3.12, so a cosh x = 3.16. In units of zJ,

m²/2 = 0.286
t ln[(1 + 3.16)/(1 + 0.280)] = 0.286.

The polarization jumps by 11.0 uC/cm². The off-centre fraction changes from 0.2795/1.2795 = 0.218 to 3.16/4.16 = 0.760. The internal energy per ion is −zJm²/2 + Dq, and at equal free energies the latent heat TΔS is the difference in internal energy:

L = 43 × 0.218 − (43 × 0.760 − 45 × 0.757²) ≈ 2.5 meV per ion.

On heating, the polar minimum survives until W = R_max, at 286 K. This is the limit for a uniform state in mean field; nucleation of the other phase can end it sooner.

On cooling, the nonpolar state never loses local stability at this D. The instability line d = t ln[2(1−t)/t] has slope

dd/dt = ln[2(1−t)/t] − 1/(1−t),

which is ln 4 − 3/2 = −0.11 at t = 1/3. Its second derivative, −1/[t(1−t)] − 1/(1−t)², is negative, so the line has one maximum, at a temperature below T_t. For zJ = 90 meV the maximum is 41.7 meV, less than 43 meV. In this model, leaving the nonpolar state at D = 43 meV takes a finite fluctuation or a field.

**10. What the approximation leaves out**

Mean-field theory becomes exact, in the limit of many ions, when every ion couples equally to all others with strength zJ divided by their number. For finite z, neighbouring ions are correlated. The Bethe approximation sizes this: once a central ion is fixed, its neighbours are treated as independent. Let w₊ and w₋ be the weights of an ion's polar states, relative to its central state, with one neighbour removed. With K = J/kT,

w_± = exp(−D/kT) [(1 + e^(±K)w₊ + e^(∓K)w₋)/(1 + w₊ + w₋)]^(z−1).

Write w_± = g exp(±θ), where g is now a common weight. At fixed K these equations give D as a function of θ, and the tricritical point is where the θ² coefficient of D changes sign. With zJ held fixed, T_t shifts by −19 % for z = 6, −9 % for z = 12 and −0.05 % for z = 2000, relative to mean field. D_t shifts by +1.6 %, +0.7 % and less than 0.01 %. For the example this estimate puts T_t at about 281 K. The Bethe approximation ignores closed loops of neighbours, so the shift on a real lattice can differ and may be larger. With the rough inputs used below, correlations are the largest of the effects sized here.

A crystal can also strain. Let the elastic energy density be ½Ce² − Ce_s m²e, where e is the strain, C a stiffness and e_s the strain at m = 1. Minimizing gives e = e_s m² and an energy −½Ce_s²m⁴. With rough values C = 50 GPa and e_s = 0.01, this is −E_s m⁴ with E_s = 1.7 meV per ion. On the instability line p = t and x = m/t, so the quartic coefficient vanishes when

zJ(3t − 1)/(24t²) = E_s.

The solution is t = 0.352. T_t rises by 5.7 % and D_t falls by 0.7 %: strain widens the first-order range. The size is sensitive to the rough input, since E_s grows as e_s². At the same C, e_s = 0.017 raises T_t by 22 % and e_s = 0.02 by 40 %, more than the Bethe shift for z = 6.

Tunnelling between neighbouring states, with an amplitude set to the barrier-free kinetic scale ħ²/(2Mδ²) = 0.28 meV for the tin mass M and offset δ = 0.025 nm, moves T_t by about 0.01 % or less.

**11. Relation to a real material**

The example is scaled to the tin ferroelectric Sn2P2S6, whose polarization lies roughly along one direction. Its transition is somewhat above room temperature, and its polarization is of order 10 uC/cm²; both figures are rough. The chosen charge 4e is twice the nominal ionic charge of tin and stands for the electronic polarization that moves with the ion. J, D and z are model choices, not derived from the crystal, so the example does not show that the material is tricritical. Of the effects sized above, with the assumed strain e_s = 0.01, the largest is the correlation between neighbours, which in the Bethe approximation for z = 6 lowers T_t by about 67 K; a strain of 0.017 or more would outweigh it. Long-range dipolar forces, disorder and a polarization free to rotate are not sized. The three-state picture also assumes barriers between the positions well above kT, which is 30 meV here, and equal vibrational entropy in the central and off-centre positions. Neither is shown for this material.

The uniaxial assumption matters in principle. Suppose instead that an ion has six polar states, along ±x, ±y and ±z, with coupling −J S_i·S_j. For order along one axis, the other four states add 2a to the weight, and the logarithm becomes

ln(1 + 2a + a cosh x) = ln(1 + 3a) + ln[1 + p(cosh x − 1)], p = a/(1 + 3a).

Now p < 1/3 for every finite D. On the instability line t = p the quartic term is then negative, so a state with finite m already lies below m = 0. In mean field this six-state model has a first-order transition at every finite D where the nonpolar state would become unstable, and no tricritical point. With only two polar axes, ±x and ±y, the same steps give p = a/(1 + 2a), which reaches 1/3 at a = 1. The tricritical temperature is then still zJ/3, but D_t falls to zJ ln(2)/3. The result kT_t = zJ/3 thus survives a second equivalent axis but not a third.

The computed values are collected in the numerical output.

Numbers as computed

```
TRICRITICAL POINT, REDUCED
kT/zJ: formula 0.333333, diagonalization 0.333321
D/zJ: formula 0.462098, diagonalization 0.462100
most positive roots, t = 0.34 0.40 0.50: [1, 1, 1]
most positive roots, t = 0.25 0.30 0.32: [2, 2, 2]
sixth-order coefficient of f/kT in x: 1/3240
m/eps^(1/4): formula 0.64065, numeric 0.64066
EXAMPLE INPUTS
z = 6, J = 15.0 meV, zJ = 90.0 meV
volume per ion = 0.11 nm3
charge = 4.0 e, offset = 0.025 nm
saturation polarization = 14.57 uC/cm2
EXAMPLE TRICRITICAL POINT
T_t = 348.14 K, kT_t = 30.00 meV
D_t = 41.589 meV
1 K below T_t: m = 0.1637, leading law 0.1483
1 K below T_t: P = 2.38 uC/cm2
largest D on instability line = 41.675 meV
CONTINUOUS SIDE
D = 38.0 meV: Tc = 445.04 K, kTc/zJ = 0.4261
0.5 K below Tc: m = 0.0436
FIRST-ORDER SIDE
D = 43.0 meV: T1 = 253.57 K, kT1/zJ = 0.2428
jump of m = 0.7566, of P = 11.02 uC/cm2
latent heat = 2.492 meV per ion
superheating limit = 286.33 K
NEGLECTED EFFECTS: SHIFTS OF T_t AND D_t
Bethe z=6: -19.35 %, +1.62 %
Bethe z=12: -9.01 %, +0.74 %
Bethe z=2000: -0.05 %, +0.00 %
strain: +5.68 %, -0.73 %
tunnelling: -0.01 %, -0.00 %
numerical offset of T_t in last two: -0.0038 %
stiffness = 50 GPa, strain = 0.01
strain energy E_s = 1.716 meV per ion
Sn mass = 119 u, hopping scale = 0.281 meV
```
